# Optical dipoles with nonlocal pseudopotentials: the commutator correction: test program

```python
"""Result under test: for H = p^2/2 + V_loc(r) + V_NL (atomic units),
    (E_f - E_i) <f|r|i> = -i <f|p|i> + <f|[V_NL, r]|i>,
so momentum elements alone miss the commutator part of the optical dipole.
In a crystal: <u_c|d u_v/dk> = D_cv/(E_v - E_c), D = dH_k/dk = (k+G) + dV_NL,k/dk.
V_NL = sum |beta_i> h_ij <beta_j| : separable GTH pseudopotential of silicon.
Systems: the ion Si2+ (Gaussian basis) and crystalline silicon (plane waves), LDA.
"""
import itertools
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.special import erf, gamma, spherical_jn
from scipy.constants import physical_constants as pc
from pyscf import gto, dft
from pyscf.pbc import gto as pbcgto

BOHR_NM = pc['Bohr radius'][0] * 1e9
HA_EV = pc['Hartree energy in eV'][0]
A_LAT = pc['lattice parameter of silicon'][0] / pc['Bohr radius'][0]
XC = 'lda,vwn'

# ---------------- pseudopotential data, taken from the pyscf library ----------
cell = pbcgto.Cell()
cell.atom = 'Si 0 0 0'
cell.a = np.eye(3) * 10.0
cell.basis = 'gth-szv'
cell.pseudo = 'gth-pade'
cell.verbose = 0
cell.spin = 0
cell.build()
data = list(cell._pseudo.values())[0]
Z_ION, R_LOC, C_LOC = float(sum(data[0])), data[1], data[3]
assert len(C_LOC) == 1 and data[4] == 2
R_S, R_P = data[5][0], data[6][0]
h_s = np.array(data[5][2], dtype=float)
h_s = np.triu(h_s) + np.triu(h_s, 1).T
h_p = float(np.array(data[6][2]).ravel()[0])
assert h_s.shape == (2, 2) and data[6][1] == 1
H5 = block_diag(h_s, h_p * np.eye(3))      # channels s1, s2, px, py, pz
H10 = np.kron(np.eye(2), H5)


def radial_projector(r, l, i, width):
    power = l + (4 * i - 1) / 2
    return (np.sqrt(2) * r**(l + 2 * (i - 1)) * np.exp(-r**2 / (2 * width**2))
            / (width**power * np.sqrt(gamma(power))))


# reciprocal-space prefactors (radial transforms 4 pi int r^2 j_l(gr) p(r) dr)
T_S1 = 4 * np.sqrt(2 * R_S**3) * np.pi**1.25
T_S2 = 8 * np.sqrt(2 * R_S**3 / 15) * np.pi**1.25
T_P1 = 8 * np.sqrt(R_P**5 / 3) * np.pi**1.25
r_line = np.linspace(0, 10, 20001)
for g in (0.7, 2.3):
    closed = [T_S1 * np.exp(-(g * R_S)**2 / 2),
              T_S2 * (3 - (g * R_S)**2) * np.exp(-(g * R_S)**2 / 2),
              T_P1 * g * np.exp(-(g * R_P)**2 / 2)]
    for (l, i, width), value in zip(((0, 1, R_S), (0, 2, R_S), (1, 1, R_P)), closed):
        f = r_line**2 * spherical_jn(l, g * r_line) * radial_projector(r_line, l, i, width)
        quad = 4 * np.pi * np.sum((f[1:] + f[:-1]) / 2) * (r_line[1] - r_line[0])
        assert abs(quad - value) < 1e-5 * max(1, abs(value))


# ---------------- the ion Si2+: 3s -> 3p ---------------------------------------
def even_tempered(n_s, n_p):
    return ([[0, [0.04 * 2.0**j, 1.0]] for j in range(n_s)]
            + [[1, [0.04 * 2.0**j, 1.0]] for j in range(n_p)])


def transition(mol, mf, commutator):
    """Gap, length dipole, momentum part and commutator part of the dipole."""
    n_occ = mol.nelectron // 2
    e, c = mf.mo_energy, mf.mo_coeff
    assert e[n_occ + 2] - e[n_occ] < 1e-4          # the 3p triplet
    s_orb, p_orb = c[:, n_occ - 1], c[:, n_occ:n_occ + 3]
    z = mol.intor('int1e_r')[2]
    d_dz = -mol.intor('int1e_ipovlp')[2]
    z_fi = p_orb.T @ z @ s_orb
    length = np.linalg.norm(z_fi)
    unit = z_fi / length
    gap = e[n_occ:n_occ + 3].mean() - e[n_occ - 1]
    return (gap, length, -(unit @ (p_orb.T @ d_dz @ s_orb)) / gap,
            (unit @ (p_orb.T @ commutator @ s_orb)) / gap)


mol_ae = gto.M(atom='Si 0 0 0', charge=2, basis={'Si': even_tempered(22, 16)}, verbose=0)
mf_ae = dft.RKS(mol_ae)
mf_ae.xc = XC
mf_ae.grids.level = 4
mf_ae.kernel()
assert mf_ae.converged
ae_gap, ae_len, ae_mom, _ = transition(mol_ae, mf_ae, np.zeros((mol_ae.nao, mol_ae.nao)))
assert abs(ae_mom / ae_len - 1) < 5e-3      # finite Gaussian basis

# two valence electrons only: the core is replaced by the pseudopotential
mol_ps = gto.M(atom='Si 0 0 0', charge=12, basis={'Si': even_tempered(12, 12)}, verbose=0)
grids = dft.gen_grid.Grids(mol_ps)
grids.level = 4
grids.build()
xyz, wt = grids.coords, grids.weights
r = np.maximum(np.linalg.norm(xyz, axis=1), 1e-12)
ao = dft.numint.eval_ao(mol_ps, xyz)
v_loc_r = (-Z_ION / r * erf(r / (np.sqrt(2) * R_LOC))
           + C_LOC[0] * np.exp(-r**2 / (2 * R_LOC**2)))
beta = np.column_stack(
    [radial_projector(r, 0, i, R_S) / np.sqrt(4 * np.pi) for i in (1, 2)]
    + [radial_projector(r, 1, 1, R_P) * np.sqrt(3 / (4 * np.pi)) * xyz[:, m] / r
       for m in range(3)])
b_ao = ao.T @ (wt[:, None] * beta)
bz_ao = ao.T @ ((wt * xyz[:, 2])[:, None] * beta)
h_core = (mol_ps.intor('int1e_kin') + ao.T @ ((wt * v_loc_r)[:, None] * ao)
          + b_ao @ H5 @ b_ao.T)
h_core = (h_core + h_core.T) / 2
comm_ao = b_ao @ H5 @ bz_ao.T - bz_ao @ H5 @ b_ao.T
overlap = mol_ps.intor('int1e_ovlp')
start = eigh(h_core, overlap)[1][:, 0]
mf_ps = dft.RKS(mol_ps)
mf_ps.xc = XC
mf_ps.grids = grids
mf_ps.get_hcore = lambda *args: h_core
mf_ps.kernel(dm0=2 * np.outer(start, start))
assert mf_ps.converged
ps_gap, ps_len, ps_mom, ps_com = transition(mol_ps, mf_ps, comm_ao)
ps_residual = abs(ps_mom + ps_com - ps_len)
assert ps_residual < 5e-3 * ps_len          # finite Gaussian basis
assert abs(ps_mom - ps_len) > 5 * ps_residual
assert abs(ps_len / ae_len - 1) < 0.03      # pseudo-orbital against all-electron

# polarizability in a frozen potential: sum over states against a finite field
z_ao = mol_ps.intor('int1e_r')[2]
fock = np.asarray(mf_ps.get_fock())
e_f, c_f = eigh(fock, overlap)
alpha_sum = 4 * np.sum((c_f[:, 1:].T @ z_ao @ c_f[:, 0])**2 / (e_f[1:] - e_f[0]))
field = 1e-3
mean_z = []
for sign in (1, -1):
    orb = eigh(fock + sign * field * z_ao, overlap)[1][:, 0]
    mean_z.append(orb @ z_ao @ orb)
alpha_field = -2 * (mean_z[0] - mean_z[1]) / (2 * field)
assert abs(alpha_field / alpha_sum - 1) < 1e-3

# ---------------- crystalline silicon in plane waves ---------------------------
N = 24                                       # grid points per lattice vector
LAT = A_LAT / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
REC = 2 * np.pi * np.linalg.inv(LAT).T
VOL = abs(np.linalg.det(LAT))
TAU = A_LAT / 8 * np.ones(3)                 # atoms at +TAU and -TAU
UNIT_K = 2 * np.pi / A_LAT
freq = np.rint(np.fft.fftfreq(N) * N).astype(int)
n_grid = np.stack(np.meshgrid(freq, freq, freq, indexing='ij'), axis=-1)
g_grid = n_grid @ REC
g2 = np.sum(g_grid**2, axis=-1)
g2_safe = np.where(g2 > 1e-9, g2, 1.0)
v_ion = np.where(g2 > 1e-9, np.exp(-g2 * R_LOC**2 / 2)
                 * (-4 * np.pi * Z_ION / g2_safe
                    + (2 * np.pi)**1.5 * R_LOC**3 * C_LOC[0])
                 * 2 * np.cos(g_grid @ TAU) / VOL, 0.0)


def plane_waves(cutoff):
    n = n_grid[g2 / 2 <= cutoff]
    assert np.abs(n).max() <= 5              # differences must fit on the grid
    return n, n @ REC


def potential_matrix(v_g, n):
    d = (n[:, None, :] - n[None, :, :]) % N
    return v_g[d[..., 0], d[..., 1], d[..., 2]]


def projectors(k, g):
    """Projectors on both atoms and their k-gradients in the plane-wave basis."""
    q = g + k
    q2 = np.sum(q**2, axis=1)
    gs, gp = np.exp(-q2 * R_S**2 / 2), np.exp(-q2 * R_P**2 / 2)
    y0, y1 = 1 / np.sqrt(4 * np.pi), np.sqrt(3 / (4 * np.pi))
    f = np.column_stack([T_S1 * y0 * gs, T_S2 * y0 * (3 - q2 * R_S**2) * gs,
                         T_P1 * y1 * gp[:, None] * q])
    widths2 = np.array([R_S**2] * 2 + [R_P**2] * 3)
    cos, sin = np.cos(g @ TAU)[:, None], np.sin(g @ TAU)[:, None]
    norm = np.sqrt(2 / VOL)
    grads = []
    for a in range(3):
        df = -q[:, a, None] * widths2 * f
        df[:, 1] += -2 * R_S**2 * q[:, a] * T_S2 * y0 * gs
        df[:, 2 + a] += T_P1 * y1 * gp
        grads.append(norm * np.hstack([df * cos, df * sin]))
    return norm * np.hstack([f * cos, f * sin]), grads


def bands(k, n_bands, g, v_mat):
    b, _ = projectors(k, g)
    ham = v_mat + b @ H10 @ b.T
    ham[np.diag_indices_from(ham)] += 0.5 * np.sum((g + k)**2, axis=1)
    return eigh(ham, subset_by_index=[0, n_bands - 1])


def velocity_parts(k, c, g):
    """Momentum part and commutator part of dH_k/dk between bands."""
    b, grads = projectors(k, g)
    right = H10 @ (b.T @ c)
    mom = np.array([c.T @ ((g + k)[:, a, None] * c) for a in range(3)])
    com = []
    for db in grads:
        half = (c.T @ db) @ right
        com.append(half + half.T)
    return mom, np.array(com)


neighbours = np.array(list(itertools.product((-1, 0, 1), repeat=3))) @ REC


def full_mesh(m):
    """Half-shifted m x m x m mesh folded to the first zone, half of it (k, not -k)."""
    ticks = (2 * np.arange(m) + 1 - m) / (2 * m)
    points = []
    for frac in itertools.product(ticks, repeat=3):
        if frac[0] > 0:
            cand = np.array(frac) @ REC + neighbours
            points.append(cand[np.argmin(np.sum(cand**2, axis=1))])
    return points


def reduced_mesh(m):
    """Cubic-symmetry representatives with weights."""
    count = {}
    points = full_mesh(m)
    for k in points:
        key = tuple(np.round(np.sort(np.abs(k)) / UNIT_K, 8))
        count[key] = count.get(key, 0) + 1
    return [(np.array(key) * UNIT_K, w / len(points)) for key, w in count.items()]


# tetrahedral operations about the atom at TAU, as permutations of bond directions
offset = N // 8
x = np.stack(np.meshgrid(*[np.arange(N) - offset] * 3, indexing='ij'))
bond_coord = [x.sum(axis=0), -x[0], -x[1], -x[2]]
symmetry_maps = [tuple((-bond_coord[p[i]] + offset) % N for i in (1, 2, 3))
                 for p in itertools.permutations(range(4))]


def total_potential(rho):
    rho_g = np.fft.fftn(rho).real / N**3
    vxc = dft.libxc.eval_xc(XC, np.maximum(rho, 1e-12).ravel())[1][0]
    vxc_g = np.fft.fftn(np.asarray(vxc).reshape(rho.shape)).real / N**3
    return v_ion + np.where(g2 > 1e-9, 4 * np.pi * rho_g / g2_safe, 0.0) + vxc_g


CUTOFF, CUTOFF_BIG = 10.0, 13.0
n_pw, g_pw = plane_waves(CUTOFF)
rho = np.fft.ifftn(Z_ION * 2 * np.cos(g_grid @ TAU) * np.exp(-g2 * 1.1**2 / 2)
                   / VOL).real * N**3
scf_mesh = reduced_mesh(2)
for cycle in range(45):
    v_mat = potential_matrix(total_potential(rho), n_pw)
    new = np.zeros((N, N, N))
    for k, w in scf_mesh:
        _, c = bands(k, 4, g_pw, v_mat)
        for col in c.T:
            box = np.zeros((N, N, N))
            box[n_pw[:, 0], n_pw[:, 1], n_pw[:, 2]] = col
            new += 2 * w / VOL * np.abs(np.fft.ifftn(box) * N**3)**2
    new = sum(new[m] for m in symmetry_maps) / len(symmetry_maps)
    change = np.mean(np.abs(new - rho)) * VOL
    rho = rho + 0.5 * (new - rho)
    if change < 1e-5:
        break
assert change < 1e-5 and abs(rho.mean() * VOL - 2 * Z_ION) < 1e-4
v_g = total_potential(rho)
v_mat = potential_matrix(v_g, n_pw)

# length form from finite differences of Bloch functions, at a general k
k_gen = np.array([0.31, 0.17, 0.05]) * UNIT_K
step = 1e-4
e0, c0 = bands(k_gen, 8, g_pw, v_mat)
shifted = []
for sign in (1, -1):
    e1, c1 = bands(k_gen + np.array([0, 0, sign * step]), 8, g_pw, v_mat)
    shifted.append((e1, c1 * np.sign(np.sum(c0 * c1, axis=0))))
du = c0.T @ (shifted[0][1] - shifted[1][1]) / (2 * step)
slope = (shifted[0][0] - shifted[1][0]) / (2 * step)
mom, com = velocity_parts(k_gen, c0, g_pw)
gaps = e0[None, :4] - e0[4:, None]
length_fd = du[4:, :4]
length_mom = mom[2][4:, :4] / gaps
length_all = (mom + com)[2][4:, :4] / gaps
scale = np.abs(length_fd).max()
err_all = np.abs(length_all - length_fd).max() / scale
err_mom = np.abs(length_mom - length_fd).max() / scale
assert err_all < 1e-4 and err_mom > 20 * err_all
slope_err_all = np.abs(np.diag((mom + com)[2]) - slope).max()
slope_err_mom = np.abs(np.diag(mom[2]) - slope).max()
assert slope_err_all < 1e-5 and slope_err_mom > 20 * slope_err_all


def gamma_transition(g, v):
    """Direct gap at k = 0, momentum element without and with the commutator."""
    e, c = bands(np.zeros(3), 8, g, v)
    assert e[3] - e[1] < 1e-4 and e[6] - e[4] < 1e-4     # two triplets
    p, q = velocity_parts(np.zeros(3), c, g)
    size = [np.sqrt(np.sum(m[:, 4:7, 1:4]**2) / 6) for m in (p, p + q)]
    return e[4] - e[3], size[0], size[1], e[3]


gap_g, p_mom, p_all, e_top = gamma_transition(g_pw, v_mat)
n_big, g_big = plane_waves(CUTOFF_BIG)
gap_big, p_mom_big, p_all_big, _ = gamma_transition(g_big, potential_matrix(v_g, n_big))
e_valley = min(bands(np.array([s, 0, 0]) * UNIT_K, 5, g_pw, v_mat)[0][4]
               for s in (0.80, 0.85, 0.90))

N_BANDS = 60
SHIFT = 0.6 / HA_EV                           # rough rigid gap correction


def dielectric(mesh):
    """Momentum only, with commutator, and with commutator plus gap correction."""
    total = np.zeros(3)
    for k, w in mesh:
        e, c = bands(k, N_BANDS, g_pw, v_mat)
        p, q = velocity_parts(k, c, g_pw)
        de = e[4:, None] - e[None, :4]
        s_mom = np.mean(p[:, 4:, :4]**2, axis=0)
        s_all = np.mean((p + q)[:, 4:, :4]**2, axis=0)
        total += w * np.array([np.sum(s_mom / de**3), np.sum(s_all / de**3),
                               np.sum(s_all / de**2 / (de + SHIFT))])
    return 1 + 16 * np.pi / VOL * total


mesh4, mesh6 = reduced_mesh(4), reduced_mesh(6)
eps4, eps6 = dielectric(mesh4), dielectric(mesh6)

# local fields: dielectric matrix truncated to G = 0 and the 50 next shortest G
# (random-phase approximation), field along z
sel = (g2 > 1e-9) & (g2 < 11.5 * UNIT_K**2)
n_lf, g_lf = n_grid[sel], g_grid[sel]
lookup = np.full((N, N, N), len(n_pw))
lookup[n_pw[:, 0], n_pw[:, 1], n_pw[:, 2]] = np.arange(len(n_pw))
d = (n_pw[:, None, :] - n_lf[None, :, :]) % N
index = lookup[d[..., 0], d[..., 1], d[..., 2]]
where = {tuple(n): i + 1 for i, n in enumerate(n_lf)}
mirror = np.array([0] + [where[tuple(-n)] for n in n_lf])
parity = np.ones(len(mirror))
parity[0] = -1
matrix = np.zeros((len(mirror), len(mirror)))
half_mesh = full_mesh(4)
for k in half_mesh:
    e, c = bands(k, N_BANDS, g_pw, v_mat)
    p, q = velocity_parts(k, c, g_pw)
    de = e[4:, None] - e[None, :4]
    padded = np.vstack([c[:, :4], np.zeros((1, 4))])
    moved = padded[index].reshape(len(n_pw), -1)
    body = (c[:, 4:].T @ moved).reshape(N_BANDS - 4, len(n_lf), 4)
    body = body.transpose(1, 0, 2) / np.linalg.norm(g_lf, axis=1)[:, None, None]
    head = ((p + q)[2][4:, :4] / de)[None]
    vec = (np.concatenate([head, body]) / np.sqrt(de)).reshape(len(mirror), -1)
    part = vec @ vec.T
    matrix += (part + np.outer(parity, parity) * part[np.ix_(mirror, mirror)]) / 2
matrix = np.eye(len(mirror)) + 16 * np.pi / VOL * matrix / len(half_mesh)
eps_head = matrix[0, 0]
eps_lf = 1 / np.linalg.inv(matrix)[0, 0]
assert abs(eps_head / eps4[1] - 1) < 5e-3     # symmetry-reduced against full mesh
assert eps_lf < eps_head


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


print('--- ion Si2+, 3s -> 3p, LDA ---')
show('all-electron orbital gap', ae_gap * HA_EV, 'eV', 3)
show('all-electron dipole, length form', ae_len * BOHR_NM, 'nm', 5)
show('all-electron dipole, momentum only', ae_mom * BOHR_NM, 'nm', 5)
show('pseudo orbital gap', ps_gap * HA_EV, 'eV', 3)
show('pseudo dipole, length form', ps_len * BOHR_NM, 'nm', 5)
show('pseudo dipole, momentum only', ps_mom * BOHR_NM, 'nm', 5)
show('pseudo dipole, commutator part', ps_com * BOHR_NM, 'nm', 5)
show('pseudo dipole, momentum + commutator', (ps_mom + ps_com) * BOHR_NM, 'nm', 5)
show('momentum-only error in dipole', 100 * (ps_mom / ps_len - 1), '%', 2)
show('pseudo vs all-electron length dipole', 100 * (ps_len / ae_len - 1), '%', 2)
show('frozen polarizability, sum over states', alpha_sum, 'bohr^3', 4)
show('frozen polarizability, finite field', alpha_field, 'bohr^3', 4)
print('--- silicon crystal, LDA, GTH-PADE ---')
show('lattice parameter', A_LAT * BOHR_NM, 'nm', 5)
show('plane-wave cutoff', CUTOFF * HA_EV, 'eV', 1)
print('plane waves:', len(n_pw), ' self-consistency cycles:', cycle + 1)
show('general k, error of momentum only (of largest element)', 100 * err_mom, '%', 3)
print(f'general k, error with commutator (same scale): {100 * err_all:.1e} %')
show('largest band-slope error, momentum only', slope_err_mom, 'a.u.', 5)
print(f'largest band-slope error, with commutator: {slope_err_all:.1e} a.u.')
show('indirect gap (lowest of three valley points)', (e_valley - e_top) * HA_EV, 'eV', 3)
show('direct gap at Gamma', gap_g * HA_EV, 'eV', 3)
show('Gamma momentum element, momentum only', p_mom, 'hbar/bohr', 4)
show('Gamma element, with commutator', p_all, 'hbar/bohr', 4)
show('Gamma dipole length, momentum only', p_mom / gap_g * BOHR_NM, 'nm', 4)
show('Gamma dipole length, with commutator', p_all / gap_g * BOHR_NM, 'nm', 4)
show('momentum-only error in Gamma dipole', 100 * (p_mom / p_all - 1), '%', 2)
show('momentum-only error in Gamma absorption strength',
     100 * ((p_mom / p_all)**2 - 1), '%', 2)
for name, mesh, eps in (('4x4x4', mesh4, eps4), ('6x6x6', mesh6, eps6)):
    print(f'dielectric constant, {name} mesh ({len(mesh)} k): momentum only '
          f'{eps[0]:.3f}, with commutator {eps[1]:.3f}')
show('momentum-only error in (eps - 1), 6x6x6',
     100 * ((eps6[0] - 1) / (eps6[1] - 1) - 1), '%', 2)
print('--- size of neglected effects ---')
show('larger cutoff', CUTOFF_BIG * HA_EV, 'eV', 1)
show('change of direct gap at larger cutoff, fixed potential', (gap_big - gap_g) * HA_EV * 1e3, 'meV', 1)
show('change of Gamma element at larger cutoff, fixed potential', 100 * (p_all_big / p_all - 1), '%', 3)
show('rough gap correction applied', SHIFT * HA_EV, 'eV', 2)
show('dielectric constant with gap correction, 6x6x6', eps6[2], '', 3)
show('dielectric constant without local fields, 4x4x4', eps_head, '', 3)
show('dielectric constant with local fields, 4x4x4', eps_lf, '', 3)
show('local-field change', 100 * (eps_lf / eps_head - 1), '%', 2)
print('OK')
```

It prints:

```
--- ion Si2+, 3s -> 3p, LDA ---
all-electron orbital gap: 7.936 eV
all-electron dipole, length form: 0.06226 nm
all-electron dipole, momentum only: 0.06226 nm
pseudo orbital gap: 7.977 eV
pseudo dipole, length form: 0.06300 nm
pseudo dipole, momentum only: 0.06644 nm
pseudo dipole, commutator part: -0.00344 nm
pseudo dipole, momentum + commutator: 0.06300 nm
momentum-only error in dipole: 5.45 %
pseudo vs all-electron length dipole: 1.20 %
frozen polarizability, sum over states: 19.4943 bohr^3
frozen polarizability, finite field: 19.4937 bohr^3
--- silicon crystal, LDA, GTH-PADE ---
lattice parameter: 0.54310 nm
plane-wave cutoff: 272.1 eV
plane waves: 411  self-consistency cycles: 20
general k, error of momentum only (of largest element): 9.838 %
general k, error with commutator (same scale): 3.2e-05 %
largest band-slope error, momentum only: 0.01549 a.u.
largest band-slope error, with commutator: 2.8e-07 a.u.
indirect gap (lowest of three valley points): 0.501 eV
direct gap at Gamma: 2.539 eV
Gamma momentum element, momentum only: 0.5203 hbar/bohr
Gamma element, with commutator: 0.4673 hbar/bohr
Gamma dipole length, momentum only: 0.2951 nm
Gamma dipole length, with commutator: 0.2651 nm
momentum-only error in Gamma dipole: 11.34 %
momentum-only error in Gamma absorption strength: 23.96 %
dielectric constant, 4x4x4 mesh (10 k): momentum only 17.432, with commutator 15.060
dielectric constant, 6x6x6 mesh (28 k): momentum only 16.342, with commutator 14.100
momentum-only error in (eps - 1), 6x6x6: 17.11 %
--- size of neglected effects ---
larger cutoff: 353.7 eV
change of direct gap at larger cutoff, fixed potential: 4.6 meV
change of Gamma element at larger cutoff, fixed potential: -0.360 %
rough gap correction applied: 0.60 eV
dielectric constant with gap correction, 6x6x6: 12.312
dielectric constant without local fields, 4x4x4: 15.060
dielectric constant with local fields, 4x4x4: 13.627
local-field change: -9.52 %
OK
```
